# Gas speed in a heated low-pressure precursor tube

## Problem

A mass-flow controller feeds 100 sccm of nitrogen into a round tube of inner diameter 4 cm. The controller's standard cubic centimetre refers to 0 °C and 1 atm. The tube is 1 m long, its wall is held at 400 K, and a pump keeps the absolute pressure at the outlet at 1 Torr. The nitrogen carries a little titanium tetraisopropoxide vapour, a precursor for TiO2 films.

(a) Estimate the mean speed of the carrier, leaving the vapour out.

(b) How fast does the gas move on the axis, and do 1 Torr and 400 K describe the whole tube?

(c) At what speed does a pulse of vapour travel, and what does a steady vapour fraction of 2 % do to the gas speed?

## Solution

### (a) Mean speed

The unit sccm looks like a volume flow, but it fixes a number of molecules per second: the number that would fill the stated volume each minute as an ideal gas at the reference state. Let $Q_0$ be the reference volume flow, $p_0=760$ Torr and $T_0=273.15$ K. The ideal-gas law gives the molecular rate

$$\dot N=\frac{p_0Q_0}{k_BT_0}.$$

With $Q_0=100/60=1.667$ cm³/s this is $4.48\times10^{19}$ molecules per second. With $k_B$ kept explicit, the equations hold in any consistent units, atomic units included.

In steady flow, with no carrier lost or added, the same number crosses every section of the tube. At pressure $p$ and temperature $T$ the number density is $n=p/(k_BT)$. Random thermal motion carries equal numbers both ways through a section moving with the gas, so the net flow comes from the drift velocity $u(r)$. If $n$ is uniform over the section, of area $A=\pi R^2$, then

$$\dot N=n\int u\,dA=nAv,\qquad v=\frac1A\int u\,dA .$$

This defines the mean speed $v$. Setting the two expressions for $\dot N$ equal,

$$\frac{p_0Q_0}{k_BT_0}=\frac{p}{k_BT}\,\pi R^2v
\quad\Longrightarrow\quad
v=\frac{Q_0}{\pi R^2}\,\frac{p_0}{p}\,\frac{T}{T_0}.$$

The molecular mass has dropped out. Any ideal carrier gives the same mean speed at the same true standard flow; a real controller displays that flow only for the gas it is calibrated for.

The pressure factor is 760, the temperature factor is $400/273.15=1.464$, and the area is $\pi(2\ \text{cm})^2=12.57$ cm². The volume flow in the tube is therefore $1.667\times760\times1.464=1855$ cm³/s, and

$$v=\frac{1855}{12.57}\ \text{cm/s}=147.6\ \text{cm/s}\approx1.5\ \text{m/s}.$$

### (b) Axis speed, pressure and temperature

**Profile.** Take nitrogen's viscosity at 400 K as roughly $\mu=2.2\times10^{-5}$ Pa s. The density is $\rho=0.00112$ kg/m³, so the Reynolds number $2\rho vR/\mu$ is 3.0. This is far below the rough value of 2000 near which pipe flow can become turbulent, and the flow is laminar.

Let $G=-dp/dz$. Once the profile has settled, the pressure force on a gas cylinder of radius $r$ balances the viscous drag on its side:

$$\pi r^2G=-2\pi r\,\mu u'(r)
\quad\Longrightarrow\quad u'=-\frac{Gr}{2\mu}.$$

At low pressure the gas slips slightly along the wall. A first estimate is $u(R)=-\lambda u'(R)$, with $\lambda$ the mean free path and the coefficient of order one set to one. Integrating $u'$ and using this condition gives

$$u=\frac{G}{4\mu}\left(R^2-r^2+2\lambda R\right).$$

The average of $r^2$ over the section is $R^2/2$. With $s=\lambda/R$,

$$v=\frac{GR^2}{8\mu}(1+4s),\qquad
\frac{u(0)}{v}=\frac{2(1+2s)}{1+4s}.$$

The free path follows from the kinetic relation $\mu=\rho\bar c\lambda/2$, used here as its definition. The mean thermal speed is $\bar c=\sqrt{8k_BT/(\pi m)}=550$ m/s for molecular mass $m$. Hence $\lambda=71$ micrometres and $s=0.0036$. The axis speed is $1.986v$, or 2.9 m/s. The last digit of the ratio depends on the slip coefficient: the kinetic-theory value for a diffusely reflecting wall, about 1.15 with this $\lambda$, gives $1.984v$. The answer to (a) is thus an average over gas that moves at nearly twice $v$ on the axis and very slowly at the wall.

The profile needs some distance to form. At large laminar Reynolds numbers this distance grows in proportion to $v\rho R^2/\mu$, the advance of the gas while momentum diffuses across the radius. At a Reynolds number of 3 it is set mainly by the radius, as in creeping flow: the slowest axisymmetric, swirl-free disturbance of the profile falls by a factor $e$ over about $R/4=0.5$ cm (0.45 cm at vanishing flow, 0.55 cm at twice this flow). Other disturbances last longer: about 0.7 cm for swirl and about 1 cm for a lopsided profile, such as a side inlet leaves. These rates apply to small disturbances. Gas entering evenly over the full bore has its axis speed within 1 % of the settled value after 2 to 3 cm, and a weak lopsided disturbance dies out in about 5 cm. A narrower feed line on the axis makes a jet that reaches further: a numerical solution of the steady flow equations at constant density and viscosity gives about 4, 5 and 7 cm for feed diameters of 2, 1 and 0.5 cm, with a parabolic profile in the feed. The last figure is only a guide. It becomes 6 cm for a flat feed profile and 8 cm with the viscosity of nitrogen at 300 K. Constant density is also a poor assumption for that feed: the mean speed is 94 m/s, the Mach number on the axis is near 0.5, and the pressure in the feed line falls by about 10 % per diameter. Each of these lengths is a small part of the tube.

**Pressure.** Mark the outlet values by 1. At fixed temperature, conservation of molecules makes the local mean speed $v_1p_1/p$. Without slip, the mean-speed formula gives

$$-\frac{dp}{dz}=\frac{8\mu}{R^2}\frac{v_1p_1}{p}
\quad\Longrightarrow\quad
p\,\frac{dp}{dz}=-\frac{8\mu v_1p_1}{R^2}.$$

Integrating over the length $L$,

$$p_{\rm in}^2=p_1^2+\frac{16\mu v_1p_1L}{R^2}.$$

For this tube $p_{\rm in}-p_1=4.9$ mTorr. This is the drop for the developed profile; the extra viscous loss where the profile forms depends on the shape of the inlet and is not included. The speed at the inlet, for gas already at 400 K, is 0.5 % below that at the outlet. Slip divides the pressure gradient by $1+4s$, a change of 1.4 % (1.6 % with a slip coefficient of 1.15) in an already small drop. The inertial scale $\rho v^2$ is only 0.018 mTorr, so leaving acceleration out of the force balance is justified where the profile has settled. It is not justified in the jet from a narrow feed. For a 0.5 cm feed the excess momentum flux per tube area is $\tfrac43\rho v^2(64-1)=1.5$ mTorr, about a third of the drop, though still small beside 1 Torr.

A narrow tube is a different case. Keep the flow, length, temperature and outlet pressure, and reduce the diameter to 1 cm. The outlet speed rises by $4^2=16$, to 24 m/s. The term added to $p_1^2$ rises by $4^4=256$, because $v_1$ and $1/R^2$ each contribute 16. The no-slip formula then gives an inlet pressure of about 1.9 Torr, and one pressure no longer describes the tube.

**Temperature.** Suppose the gas enters cold. Let its temperature differ from the wall's by $\theta=f(\xi)e^{-bz/R}$, with $\xi=r/R$, and let $\alpha$ be the thermal diffusivity. For constant gas properties the heat equation $u\,\partial_z\theta=\alpha\nabla^2\theta$ becomes

$$\frac1\xi(\xi f')'+b^2f+P\,\frac uv\,bf=0,\qquad P=\frac{vR}{\alpha},\quad f(1)=0.$$

Multiply by $\xi f$ and integrate from 0 to 1. Integration by parts turns the first term into $-\int\xi f'^2d\xi$, since its boundary term vanishes:

$$\int\xi f'^2d\xi=b^2\int\xi f^2d\xi+Pb\int\xi\frac uv f^2d\xi .$$

The left side is at least $j_0^2\int\xi f^2d\xi$, where $j_0=2.405$ is the first zero of the Bessel function $J_0$, because $j_0^2$ is the lowest eigenvalue of the radial operator $-\xi^{-1}(\xi f')'$ with $f(1)=0$. On the right, $u/v\le2$ without slip. For a decaying mode, $b>0$, this means

$$b^2+2Pb\ge j_0^2
\quad\Longrightarrow\quad
b\ge-P+\sqrt{P^2+j_0^2}.$$

A rough Prandtl number $\mu/(\rho\alpha)=0.7$ gives $\alpha=280$ cm²/s and $P=1.05$. The distance $R/b$ over which the temperature gap falls by a factor $e$ is then at most about 1.3 cm. Solving the radial equation numerically on a grid of 120 rings gives about 1.2 cm for the slowest mode. These figures are for pure nitrogen and the settled profile; in an inlet jet $u/v$ exceeds 2 and the bound does not apply. With constant properties, the gap on the axis falls to 1 % of its inlet value in about 6 cm for gas entering over the full bore and about 7 cm for a coaxial feed of 0.5 cm diameter, with the temperature fixed at the inlet plane. These lengths shift by 1 to 2 cm with the assumptions: under 5 cm for the full bore if the entering heat flux is fixed instead, and about 9 cm for the narrow feed with the viscosity and conductivity of nitrogen at 300 K. Beyond about 10 cm, 400 K is a good gas temperature if the wall is evenly heated.

### (c) The vapour

**A pulse.** Suppose the vapour is dilute and neither sticks to the wall nor reacts. Take its diffusivity in nitrogen as roughly $D=70$ cm²/s at these conditions. Axisymmetric differences in concentration decay through modes $J_0(kr/R)$. Zero flux at the wall requires $J_1(k)=0$, whose first positive root is $j_1=3.832$. The longest decay time among these modes is

$$\frac{R^2}{j_1^2D}=3.9\ \text{ms},$$

while the gas needs $L/v=0.68$ s to cross the tube. A side-to-side difference, of the form $J_1(kr/R)\cos\phi$ with $J_1'(k)=0$ and $k=1.841$, lasts longer, 17 ms, which is still 40 times shorter than the transit. Each molecule therefore samples fast and slow parts of the flow many times, and the pulse moves at the mean speed $v$, not at the axis speed.

The uneven flow still widens the pulse. In a frame moving at $v$, write the concentration as $C(z)+c_1(\xi)$, where $C$ is the section average and $c_1$ is small. Without slip the relative velocity is $v(1-2\xi^2)$. For slowly varying $C$, axial transport balances radial diffusion:

$$v(1-2\xi^2)\frac{dC}{dz}=\frac{D}{R^2}\frac1\xi(\xi c_1')'.$$

Multiplying by $\xi$ and integrating once from the axis,

$$c_1'=\frac a2(\xi-\xi^3),\qquad a=\frac{vR^2}{D}\frac{dC}{dz}.$$

The extra flux, averaged over the section, is $2v\int_0^1\xi(1-2\xi^2)c_1d\xi$. Since $\xi(1-2\xi^2)$ is the derivative of $(\xi^2-\xi^4)/2$, which vanishes at both ends, integration by parts gives

$$-\frac{va}{2}\int_0^1\xi^3(1-\xi^2)^2d\xi
=-\frac{va}{2}\left(\frac14-\frac13+\frac18\right)
=-\frac{va}{48}.$$

This flux is proportional to $-dC/dz$, as in diffusion, and adds $v^2R^2/(48D)$ to $D$:

$$D_{\rm eff}=D\left[1+\frac1{48}\left(\frac{vR}{D}\right)^2\right].$$

Here $vR/D=4.2$ and $D_{\rm eff}=1.37D$. This ratio is only as good as the rough $D$: kinetic-theory estimates of 56 to 65 cm²/s give 1.4 to 1.6, while the pulse width below stays at 11 cm. An initially short pulse has, after the transit time, a standard deviation $\sqrt{2D_{\rm eff}L/v}=11$ cm. Its centre moves at 1.5 m/s, but its edges are far from sharp. The difference $c_1(1)-c_1(0)$ equals $a/8$, which at the exit is about 9 % of the local average one standard deviation from the centre and about twice that at two, so $c_1$ is only moderately small.

**Steady loading.** Let $x$ be the vapour's mole fraction, uniform along the tube. At fixed total pressure the carrier's partial pressure is $(1-x)p$. The same carrier rate must pass through the same area, so the common speed is

$$v_x=\frac{v}{1-x}=\frac{1.476}{0.98}=1.51\ \text{m/s}.$$

The vapour has molar mass 284 g/mol against 28 g/mol for nitrogen, so the density rises by 18 %. With the viscosity held fixed, the Reynolds number becomes 3.6, still laminar.

## A few cases

Each row after the first changes one condition of part (a) and holds the others fixed, including the 100 sccm reading and 1 Torr total pressure at the section considered.

| Condition | Mean speed (m/s) |
|---|---:|
| As stated in (a) | 1.48 |
| Controller referenced to 25 °C | 1.35 |
| Gas at 300 K | 1.11 |
| 2 % vapour added | 1.51 |
| Tube diameter 1 cm, at the outlet | 24 |

## Beside a real line

A pressure near 1 Torr and a heated wall are reasonable for low-pressure delivery of this precursor. The 2 % loading is a rough working value, and a 4 cm bore is wide for a delivery line, closer to a small tube reactor. A line may also have cooler sections: where the gas is at 300 K instead of 400 K, its speed is 25 % lower at the same pressure. The pressure must be the absolute value at the section of interest, since $v$ varies as $1/p$. Reversible adsorption on the wall would delay a vapour pulse, by an amount this model does not give. Irreversible capture at a rate proportional to the concentration would instead shrink the pulse and, by removing slow molecules near the wall, make the centre of the remainder move slightly faster than $v$: about 2 % faster when one tenth survives the transit. The mean arrival time at the exit shortens by more, about 4 %, because late arrivals have had longer to be captured.
